# Charge conjugation and the muon forward-backward asymmetry in QED: a program that tests the result

```python
# e-(p1) e+(p2) -> mu-(p3) mu+(p4) [gamma(k)], pure QED, unpolarized, hbar=c=1, GeV.
# Result under test: the one-photon (Born) rate is even in cos(theta); with a real photon
# II=|M_initial|^2 and FF=|M_final|^2 are even and IF=2Re(M_I M_F*) is odd under p3<->p4
# and under p1<->p2, because a line with n vector vertices has swap sign (-1)^(n+1).
# a=p1/p1k-p2/p2k, b=p3/p3k-p4/p4k; soft factors -a^2,-b^2,2ab; the two-photon box is odd
# too and its soft part opposes IF. All amplitudes are built from explicit Dirac spinors.
# me,mm: masses; om: photon energy; cs: mu- cosine in pair frame; cg: beam-photon cosine.
import numpy as np
from numpy.polynomial.legendre import leggauss
from scipy import constants as sc
from scipy.integrate import quad

alpha = sc.alpha; e2 = 4*np.pi*alpha
ME = sc.physical_constants['electron mass energy equivalent in MeV'][0]/1e3
MM = sc.physical_constants['muon mass energy equivalent in MeV'][0]/1e3
GF = sc.physical_constants['Fermi coupling constant'][0]
TO_M2 = (sc.hbar*sc.c/(sc.e*1e9))**2; TO_PB = TO_M2/1e-40
RS = 2.0; S = RS**2
met = np.array([1., -1, -1, -1])
sig = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]), np.array([[1, 0], [0, -1]])]
Z2 = np.zeros((2, 2)); I2 = np.eye(2); I4 = np.eye(4)
GAM = np.array([np.block([[I2, Z2], [Z2, -I2]])] +
               [np.block([[Z2, x], [-x, Z2]]) for x in sig], dtype=complex)
G5 = 1j*GAM[0]@GAM[1]@GAM[2]@GAM[3]; C = 1j*GAM[2]@GAM[0]
assert np.allclose(C.T, -C)
for g in GAM:
    assert np.allclose(C@g.T@np.linalg.inv(C), -g)
    assert np.allclose(C@(g@G5).T@np.linalg.inv(C), g@G5)

def dot(p, q): return np.sum(p*met*q, axis=-1)
def slash(p): return ((p*met)@GAM.reshape(4, 16)).reshape(-1, 4, 4)
def u(p, m): return (slash(p)+m*I4)[:, :, :2].transpose(0, 2, 1)/np.sqrt(p[:, 0]+m)[:, None, None]
def bar(w): return w.conj()@GAM[0]
def v(p, m): return bar(u(p, m))@C.T
def line1(L, R, gam=GAM):
    return np.einsum('nsa,ntma->nstm', L, (R@gam.reshape(16, 4).T).reshape(-1, 2, 4, 4))
def line2(L, R, pL, pR, m, k, eps):
    # momenta pL, pR follow the fermion arrow; k is emitted; both orderings summed
    es = slash(eps); kk = dot(k, k)
    Lp = (L@es)@(slash(pL+k)+m*I4)/(kk+2*dot(pL, k))[:, None, None]
    Rp = (R@es.transpose(0, 2, 1))@(slash(pR-k)+m*I4).transpose(0, 2, 1)/(kk-2*dot(pR, k))[:, None, None]
    return line1(Lp, R)+line1(L, Rp)
def con(E, J): return np.einsum('nstm,nuvm->nstuv', E*met, J)
def ssum(x): return x.sum(axis=(1, 2, 3, 4))/4
def unit(i, n): return np.tile(I4[i], (n, 1))
def born_amp(p1, p2, p3, p4, me, mm, gam=GAM):
    s = dot(p1+p2, p1+p2)[:, None, None, None, None]
    return con(line1(bar(v(p2, me)), u(p1, me), gam), line1(bar(u(p3, mm)), v(p4, mm), gam))/s
def pieces(p1, p2, p3, p4, k, me, mm):
    n = len(k); Le, Re, Lm, Rm = bar(v(p2, me)), u(p1, me), bar(u(p3, mm)), v(p4, mm)
    E1, J1 = line1(Le, Re), line1(Lm, Rm)
    s = dot(p1+p2, p1+p2); sp = dot(p3+p4, p3+p4); out = np.zeros((3, n))
    for i in (1, 2):      # photon moves along z
        eps = unit(i, n)
        A = con(line2(Le, Re, -p2, p1, me, k, eps), J1)
        B = con(E1, line2(Lm, Rm, p3, -p4, mm, k, eps))
        out += [ssum(abs(A)**2)/sp**2, ssum(abs(B)**2)/s**2, 2*ssum((A*B.conj()).real)/(s*sp)]
    return e2**3*out
def muons(om, cs, mm):
    mp = np.sqrt(S-2*RS*om); ps = np.sqrt(mp**2/4-mm**2); g = (RS-om)/mp; gb = -om/mp
    return g*mp/2+gb*ps*cs, ps*np.sqrt(1-cs**2), gb*mp/2+g*ps*cs
def kin3(om, cs, cg, ph, me, mm):
    E3, px, pz = muons(om, cs, mm); z = 0*om; pe = np.sqrt(S/4-me**2); sg = np.sqrt(1-cg**2)
    p1 = np.stack([z+RS/2, pe*sg*np.cos(ph), pe*sg*np.sin(ph), pe*cg], 1)
    p3 = np.stack([E3, px, z, pz], 1); k = np.stack([om, z, z, om], 1)
    p2 = p1*met
    return p1, p2, p3, p1+p2-p3-k, k
def kin2(c, me, mm):
    z = 0*c; pe = np.sqrt(S/4-me**2); pm = np.sqrt(S/4-mm**2)
    p1 = np.stack([z+RS/2, z, z, z+pe], 1)
    p3 = np.stack([z+RS/2, pm*np.sqrt(1-c**2), z, pm*c], 1)
    return p1, p1*met, p3, p3*met
def ab(p1, p2, p3, p4, k):
    f = lambda p: p/dot(p, k)[..., None]
    return f(p1)-f(p2), f(p3)-f(p4)
def eik(*P):
    a, b = ab(*P); return np.array([-dot(a, a), -dot(b, b), 2*dot(a, b)])
def born_formula(c, s, me, mm):
    return e2**2*(1+(1-4*me**2/s)*(1-4*mm**2/s)*c**2+4*(me**2+mm**2)/s)
def sigma0(s, me, mm):
    be, bm = np.sqrt(1-4*me**2/s), np.sqrt(1-4*mm**2/s)
    return e2**2*bm/(16*np.pi*s*be)*(1+(be*bm)**2/3+4*(me**2+mm**2)/s)

rng = np.random.default_rng(1); N = 40
# Born: spinors against the formula (heavy test masses too); axial part breaks the symmetry
c = rng.uniform(-1, 1, N)
for me, mm in ((ME, MM), (0.4, 0.7)):
    num = e2**2*ssum(abs(born_amp(*kin2(c, me, mm), me, mm))**2)
    assert np.allclose(num, born_formula(c, S, me, mm), rtol=1e-11)
xg, wg = leggauss(8); xf = (xg+1)/2; be, bm = np.sqrt(1-4*ME**2/S), np.sqrt(1-4*MM**2/S)
def half(sgn, gam=GAM):
    m2 = ssum(abs(born_amp(*kin2(sgn*xf, ME, MM), ME, MM, gam))**2)
    return e2**2*bm/(32*np.pi*S*be)*np.sum(wg/2*m2)
bF, bB = half(1), half(-1); s0 = sigma0(S, ME, MM)
assert abs((bF+bB)/s0-1) < 1e-11 and abs(bF-bB)/s0 < 1e-12
GVA = GAM+0.3*GAM@G5; A_ax = (half(1, GVA)-half(-1, GVA))/(half(1, GVA)+half(-1, GVA))
assert abs(A_ax) > 0.1

# swap signs, gauge invariance and parities at random hard-photon points
rnd = lambda lo, hi: rng.uniform(lo, hi, N)
me, mm = 0.2, 0.3
p1, p2, p3, p4, k = P = kin3(rnd(.05, .7), rnd(-.9, .9), rnd(-.9, .9), rnd(0, 6.28), me, mm)
assert np.allclose(np.einsum('nab,ntb->nta', slash(p4)+mm*I4, v(p4, mm)), 0, atol=1e-12)
T = lambda x: x.transpose(0, 2, 1, 3); er = rng.normal(size=(N, 4))
mu1 = lambda x, y, g: line1(bar(u(x, mm)), v(y, mm), g)
mu2 = lambda x, y, e: line2(bar(u(x, mm)), v(y, mm), x, -y, mm, k, e)
el1 = lambda x, y: line1(bar(v(y, me)), u(x, me))
el2 = lambda x, y, e: line2(bar(v(y, me)), u(x, me), -y, x, me, k, e)
assert np.allclose(mu1(p3, p4, GAM), T(mu1(p4, p3, GAM)))
assert np.allclose(mu1(p3, p4, GAM@G5), -T(mu1(p4, p3, GAM@G5)))
assert np.allclose(mu2(p3, p4, er), -T(mu2(p4, p3, er)))
assert np.allclose(el1(p1, p2), T(el1(p2, p1))) and np.allclose(el2(p1, p2, er), -T(el2(p2, p1, er)))
assert abs(mu2(p3, p4, k)).max() < 1e-11 and abs(el2(p1, p2, k)).max() < 1e-11
X = pieces(*P, me, mm); par = np.array([1, 1, -1])[:, None]; tol = dict(rtol=1e-9, atol=1e-12)
assert np.median(abs(X[2])/(X[0]+X[1])) > 0.05
assert np.allclose(pieces(p1, p2, p4, p3, k, me, mm), par*X, **tol)
assert np.allclose(pieces(p2, p1, p3, p4, k, me, mm), par*X, **tol)
mir = np.array([1, 1, -1, 1.]); assert np.allclose(pieces(*[p*mir for p in P], me, mm), X, **tol)
# massless factorized formula for hard photons
def massless(p1, p2, p3, p4, k):
    pre = 4*(dot(p1, p3)**2+dot(p2, p4)**2+dot(p1, p4)**2+dot(p2, p3)**2)/(4*dot(p1, p2)*dot(p3, p4))
    return e2**3*pre*eik(p1, p2, p3, p4, k)
P0 = kin3(rnd(.05, .9), rnd(-.9, .9), rnd(-.9, .9), rnd(0, 6.28), 0., 0.)
assert np.allclose(pieces(*P0, 0., 0.), massless(*P0), **tol)
# soft limit with masses; corrections are of order om/E ~ 1e-5 times angular factors
Ps = kin3(1e-5+0*c, rnd(-.9, .9), rnd(-.9, .9), rnd(0, 6.28), ME, MM)
soft = e2**3*ssum(abs(born_amp(*Ps[:4], ME, MM))**2)*eik(*Ps)
assert np.all(abs(pieces(*Ps, ME, MM)-soft) < 1e-3*(soft[0]+soft[1]))
# two-photon box integrand times Born: odd at fixed loop momentum l, tends to a.b when soft
def box_ratio(q1, q2, q3, q4, l, me, mm):
    B = 0
    for i in range(4):
        e = unit(i, len(l))
        B = B+met[i]*con(line2(bar(v(q2, me)), u(q1, me), -q2, q1, me, l, e),
                         line2(bar(u(q3, mm)), v(q4, mm), q3, -q4, mm, -l, e))
    M0 = born_amp(q1, q2, q3, q4, me, mm)
    return ssum(B*M0.conj())/dot(q1+q2-l, q1+q2-l)/ssum(abs(M0)**2)
Q = kin2(rnd(-.9, .9), me, mm); l = rng.normal(size=(N, 4)); r = box_ratio(*Q, l, me, mm)
assert np.median(abs(r)) > 1e-3
assert np.allclose(box_ratio(Q[0], Q[1], Q[3], Q[2], l, me, mm), -r, rtol=1e-7, atol=1e-9)
nv = rng.normal(size=(N, 3)); nv /= np.linalg.norm(nv, axis=1)[:, None]
l = 1e-6*np.hstack([np.ones((N, 1)), nv]); ek = eik(*Q, l)
assert np.all(abs(box_ratio(*Q, l, me, mm)-ek[2]/2) < 1e-3*(ek[0]+ek[1]))
# loop-energy integral on the real axis with finite i*eps (bias of order eps)
eps, c1, c3, h = 1e-3, 0.3, -0.5, 1e-4; l0 = np.arange(-20, 20, h)
I0 = h*np.sum(1/((l0**2-1+1j*eps)*(l0-c1-1j*eps)*(l0-c3-1j*eps)))/(2*np.pi)
assert abs(I0/(-0.5j/((1-c1)*(1-c3)))-1) < 5e-3

# photon-angle integral of the soft interference: quadrature against chi*coth(chi)
def R_soft(c, s, me, mm):
    bb = np.sqrt((1-4*me**2/s)*(1-4*mm**2/s))
    f = lambda x: np.arccosh(x)/np.tanh(np.arccosh(x))
    return 4*alpha/np.pi*(f(s/4*(1-bb*c)/(me*mm))-f(s/4*(1+bb*c)/(me*mm)))
def R_quad(c, me, mm):
    b = np.sqrt(1-4*me**2/S); Y = np.arctanh(b); x, w = leggauss(20); ed = np.linspace(-Y, Y, 41)
    d = ed[1]-ed[0]; y = ((ed[:-1]+d/2)[:, None]+d/2*x).ravel(); wy = np.tile(d/2*w, 40)
    ct = np.tanh(y)/b; st = np.sqrt(np.clip(1-ct**2, 0, 1)); ph = 2*np.pi*np.arange(400)/400
    o = np.ones((len(y), 400))
    kk = np.stack([o, st[:, None]*np.cos(ph), st[:, None]*np.sin(ph), ct[:, None]*o], -1)
    a, b4 = ab(*[p[0] for p in kin2(np.array([c]), me, mm)], kk)
    return e2/(16*np.pi**3)*np.sum(wy/np.cosh(y)**2/b*2*np.pi*np.mean(2*dot(a, b4), axis=1))
for me, mm in ((ME, MM), (0.4, 0.7)):
    for cc in (0.5, -0.8):
        assert abs(R_quad(cc, me, mm)/R_soft(cc, S, me, mm)-1) < 1e-5
R_log = 8*alpha/np.pi*np.log(np.tan(np.arccos(0.5)/2))
assert abs(R_soft(0.5, 4e4, ME, MM)/R_log-1) < 1e-4
def A_soft(s):
    f = lambda x: born_formula(x, s, ME, MM)
    g = lambda x: f(x)*(R_soft(x, s, ME, MM)-R_soft(-x, s, ME, MM))
    return quad(g, 0, 1, limit=200)[0]/quad(f, -1, 1)[0]
A_closed = -alpha/np.pi*(8*np.log(2)+1)
assert abs(A_soft(4e4)/A_closed-1) < 1e-4

# tagged photon: quadrature of the full massive amplitudes
W1, W2, C0 = 0.1, 0.5, 0.8
def tagged(nw, ny, nc, nf):
    x, w = leggauss(nw); L = np.log(W2/W1)/2
    om = (np.sqrt(W1*W2)*np.exp(L*x))[:, None]; wt = om*L*w[:, None]
    bs = np.sqrt(1-4*MM**2/(S-2*RS*om)); Y = np.arctanh(bs); x, w = leggauss(ny)
    cs = np.tanh(Y*x)/bs; wt = wt*Y*w/np.cosh(Y*x)**2/bs
    wt = wt*om*2*np.pi/(2*(2*np.pi)**3)*bs/(32*np.pi**2)*2/(2*S*be)
    _, px, pz = muons(om, cs, MM); cot = (pz/px)[..., None]
    wd = np.minimum(C0, px/np.hypot(px, pz))[..., None]; x, w = leggauss(nc)
    m, d = (C0+wd)/2, (C0-wd)/2      # intervals split where the forward boundary enters
    cg = np.concatenate([-m+d*x, wd*np.sin(np.pi/2*x), m+d*x], -1)
    wc = np.concatenate([d*w, wd*np.cos(np.pi/2*x)*np.pi/2*w, d*w], -1)
    f0 = np.arccos(np.clip(-cg*cot/np.sqrt(1-cg**2), -1, 1))[..., None]; x, w = leggauss(nf)
    ph = np.concatenate([f0*(x+1)/2, f0+(np.pi-f0)*(x+1)/2], -1)
    wf = np.concatenate([f0*w/2, (np.pi-f0)*w/2], -1)
    W = (wt[..., None, None]*wc[..., None]*wf).ravel(); o = np.ones_like(ph)
    K = kin3((om[..., None, None]*o).ravel(), (cs[..., None, None]*o).ravel(),
             (cg[..., None]*o).ravel(), ph.ravel(), ME, MM)
    Y3 = pieces(*K, ME, MM)*W; sgn = np.sign(np.sum(K[0][:, 1:]*K[2][:, 1:], 1))
    return Y3.sum(1), (Y3*sgn).sum(1)
tot, dif = tagged(6, 20, 10, 8); totc, difc = tagged(4, 14, 7, 6)
rad = lambda x: alpha/(np.pi*x)*((2-2*x+x*x)*2*np.arctanh(C0)-C0*x*x)*sigma0(S*(1-x), ME, MM)
sII = quad(rad, 2*W1/RS, 2*W2/RS)[0]
assert abs(tot[0]/sII-1) < 1e-4
assert max(abs(dif[0]), abs(dif[1]), abs(tot[2])) < 1e-9*tot.sum()
# a power-3/2 kink, where the forward boundary touches the photon cut, limits convergence
assert abs(difc[2]/dif[2]-1) < 5e-3 and abs(totc.sum()/tot.sum()-1) < 1e-3
A_tag = dif.sum()/tot.sum(); assert A_tag < -0.01

print(f"alpha = {alpha:.9f}, m_e = {ME:.6e} GeV, m_mu = {MM:.7f} GeV")
print(f"sqrt(s) = {RS} GeV, s = {S} GeV^2, beta_mu = {bm:.6f}")
print(f"(hbar c)^2 = {TO_PB:.6e} pb GeV^2")
print(f"size of neglected Z term G_F s/e^2 = {GF*S/e2:.1e}")
print(f"Born sigma0 = {s0*TO_PB:.1f} pb = {s0*TO_M2:.4e} m^2")
print(f"Born forward = {bF*TO_PB:.2f} pb, backward = {bB*TO_PB:.2f} pb")
print(f"Born A_FB with vertices gamma(1+0.3 gamma5) = {A_ax:.4f}")
pt = [np.array([x]) for x in (0.3, 0.2, 0.3, 0.5)]
print(f"point: om = {pt[0][0]} GeV, cs = {pt[1][0]}, cg = {pt[2][0]}, phi = {pt[3][0]} rad")
q1, q2, q3, q4, kk = Pz = kin3(*pt, 0., 0.); d0 = lambda x, y: dot(x, y)[0]
print(f"massless: s' = {2*d0(q3,q4):.4f}, t = {-2*d0(q1,q3):.4f}, t' = {-2*d0(q2,q4):.4f} GeV^2")
print(f"massless: u = {-2*d0(q1,q4):.4f}, u' = {-2*d0(q2,q3):.4f} GeV^2")
print("massless: p1k, p2k, p3k, p4k = " + ", ".join(f"{d0(q,kk):.4f}" for q in Pz[:4]) + " GeV^2")
print(f"massless: cos(theta mu-) = {1-d0(q1,q3)/(q1[0,0]*q3[0,0]):.4f}, E mu- = {q3[0,0]:.4f} GeV")
print("massless: -a^2, -b^2, 2ab = " + ", ".join(f"{x:.3f}" for x in eik(*Pz)[:, 0]) + " GeV^-2")
for name, Xp in (("massless", massless(*Pz)[:, 0]), ("massive", pieces(*kin3(*pt, ME, MM), ME, MM)[:, 0])):
    print(f"{name}: II, FF, IF = {Xp[0]:.5f}, {Xp[1]:.5f}, {Xp[2]:.5f} GeV^-2")
    print(f"{name}: local asymmetry IF/(II+FF) = {Xp[2]/(Xp[0]+Xp[1]):.4f}")
print(f"soft factor per e-fold at cos=0.5: massive {R_soft(0.5,S,ME,MM):.6f}, massless {R_log:.6f}")
print(f"soft (F-B)/sigma0 per e-fold: massive {A_soft(S):.6f}, massless {A_closed:.6f}")
DE = 0.01; Lg = np.log(RS/2/DE)
print(f"veto DeltaE = {DE} GeV: ln(E/DeltaE) = {Lg:.4f}, leading-log A_FB = {-A_soft(S)*Lg:+.4f}")
print(f"tagged photon: {W1} < om < {W2} GeV, |cos| < {C0}")
print(f"sigma_II = {tot[0]*TO_PB:.2f} pb (radiator formula {sII*TO_PB:.2f} pb)")
print(f"sigma_FF = {tot[1]*TO_PB:.2f} pb")
print(f"sigma_IF summed over F and B = {tot[2]*TO_PB:.1e} pb")
print(f"F-B from II = {dif[0]*TO_PB:.1e} pb, from FF = {dif[1]*TO_PB:.1e} pb")
print(f"F-B from IF = {dif[2]*TO_PB:.1f} pb (coarse grid {difc[2]*TO_PB:.1f} pb)")
print(f"sigma tagged = {tot.sum()*TO_PB:.1f} pb = {tot.sum()*TO_M2:.3e} m^2")
print(f"sigma_F = {(tot.sum()+dif.sum())/2*TO_PB:.1f} pb, sigma_B = {(tot.sum()-dif.sum())/2*TO_PB:.1f} pb")
print(f"tagged A_FB = {A_tag:.3f}")
print("no test failed")
```

Printed output:

```
alpha = 0.007297353, m_e = 5.109990e-04 GeV, m_mu = 0.1056584 GeV
sqrt(s) = 2.0 GeV, s = 4.0 GeV^2, beta_mu = 0.994402
(hbar c)^2 = 3.893794e+08 pb GeV^2
size of neglected Z term G_F s/e^2 = 5.1e-04
Born sigma0 = 21712.6 pb = 2.1713e-36 m^2
Born forward = 10856.30 pb, backward = 10856.30 pb
Born A_FB with vertices gamma(1+0.3 gamma5) = 0.2250
point: om = 0.3 GeV, cs = 0.2, cg = 0.3, phi = 0.5 rad
massless: s' = 2.8000, t = -0.2555, t' = -0.1955 GeV^2
massless: u = -3.3245, u' = -3.0245 GeV^2
massless: p1k, p2k, p3k, p4k = 0.2100, 0.3900, 0.2400, 0.3600 GeV^2
massless: cos(theta mu-) = 0.8442, E mu- = 0.8200 GeV
massless: -a^2, -b^2, 2ab = 48.840, 32.407, -69.828 GeV^-2
massless: II, FF, IF = 0.06827, 0.04530, -0.09761 GeV^-2
massless: local asymmetry IF/(II+FF) = -0.8594
massive: II, FF, IF = 0.06843, 0.04460, -0.09696 GeV^-2
massive: local asymmetry IF/(II+FF) = -0.8578
soft factor per e-fold at cos=0.5: massive -0.010138, massless -0.010208
soft (F-B)/sigma0 per e-fold: massive -0.014774, massless -0.015203
veto DeltaE = 0.01 GeV: ln(E/DeltaE) = 4.6052, leading-log A_FB = +0.0680
tagged photon: 0.1 < om < 0.5 GeV, |cos| < 0.8
sigma_II = 369.92 pb (radiator formula 369.92 pb)
sigma_FF = 452.45 pb
sigma_IF summed over F and B = -5.3e-14 pb
F-B from II = 1.8e-14 pb, from FF = 1.7e-14 pb
F-B from IF = -370.3 pb (coarse grid -370.2 pb)
sigma tagged = 822.4 pb = 8.224e-38 m^2
sigma_F = 226.0 pb, sigma_B = 596.3 pb
tagged A_FB = -0.450
no test failed
```
